## Locating the virtual cathode and inferring the scaling length

**Model.** Consider a model n-channel InGaAs double-gate transistor with channel length $L$ = 30 nm, biased at $V_{DS}$ = 0.5 V. Let $x$ run along the channel from source ($x=0$) to drain ($x=L$), and let $\phi(x)$ be the electrostatic potential on that line. The electron potential energy is $-q\phi$, with $q>0$, so the minimum of $\phi$ is the top of the electron barrier, the virtual cathode. In subthreshold, with mobile charge neglected and a single lateral decay length $\lambda$, the potential obeys

$$\lambda^2\phi''=\phi-\phi_L,\qquad \phi(0)=V_{bi},\qquad \phi(L)=V_{bi}+V_{DS},$$

where the long-channel potential $\phi_L$ is independent of $x$.

**Problem.** The following readings were made up for this exercise and rounded as data are. The uncertainties are standard deviations of independent errors.

| Quantity | Reading | Uncertainty |
|---|---|---|
| Position of the minimum, $x_m$ | 12.3 nm | 0.1 nm |
| Potential drop, $H=\phi(0)-\phi(x_m)$ | 0.260 V | 0.005 V |

Find $\lambda$ and $a=V_{bi}-\phi_L$, with their uncertainties. Treat $L$ and $V_{DS}$ as known without error.

### The potential and its minimum

With $u=\phi-\phi_L$ and $b=a+V_{DS}$, the boundary conditions give

$$u(x)=\frac{a\sinh[(L-x)/\lambda]+b\sinh(x/\lambda)}{\sinh(L/\lambda)}.$$

Suppose $a>0$ and that $u$ has a minimum inside the channel. Since $u'(x_m)=0$, the same solution reads

$$u(x)=u_m\cosh\frac{x-x_m}{\lambda},\qquad a=u_m\cosh\frac{x_m}{\lambda},\qquad b=u_m\cosh\frac{L-x_m}{\lambda}.$$

When $x_m$ and $L-x_m$ are both much larger than $\lambda$, each cosh becomes half an exponential. The ratio and the product of $a$ and $b$ then give

$$x_m\simeq\frac L2-\frac\lambda2\ln\frac ba,\qquad \phi_{min}\simeq\phi_L+2\sqrt{ab}\,e^{-L/(2\lambda)}.$$

The inversion below keeps the full cosh form.

### Inversion

Since $H=a-u_m$ and $H+V_{DS}=b-u_m$, the identity $\cosh y-1=2\sinh^2(y/2)$ yields

$$H=2u_m\sinh^2(\xi z),\qquad H+V_{DS}=2u_m\sinh^2(\eta z),$$

with $\xi=x_m/L$, $\eta=1-\xi$ and $z=L/(2\lambda)$. Dividing eliminates $u_m$:

$$\frac{\sinh(\eta z)}{\sinh(\xi z)}=\sqrt{\frac{H+V_{DS}}{H}}.$$

The logarithm of the left side has the derivative

$$D=\eta C_\eta-\xi C_\xi,\qquad C_\eta=\coth(\eta z),\quad C_\xi=\coth(\xi z).$$

Because $y\coth y$ increases for $y>0$, $D>0$ whenever $\eta>\xi$. The left side therefore rises steadily from $\eta/\xi$ to infinity, and there is one root if the right side exceeds $\eta/\xi$. Here the right side is 1.71 and $\eta/\xi$ is 1.44, so the data admit one solution:

- $z$ = 2.52, hence $\lambda=L/(2z)$ = 5.96 nm;
- $u_m=H/[2\sinh^2(\xi z)]$ = 0.0865 V;
- $a=H+u_m$ = 0.346 V.

With these parameters the long-channel formulas return $x_m$ = 12.34 nm and $u_m$ = 0.0873 V. Their departures from the full solution are smaller than the uncertainties of $x_m$ and $H$, respectively.

### How the errors carry through

Differentiating the logarithm of the equation for $z$ gives

$$D\,dz=z(C_\eta+C_\xi)\,d\xi-\frac{V_{DS}}{2H(H+V_{DS})}\,dH.$$

With $d\lambda/\lambda=-dz/z$ and $d\xi=dx_m/L$,

$$\frac{\partial\lambda}{\partial x_m}=-\frac{C_\eta+C_\xi}{2zD},\qquad
\frac{\partial\lambda}{\partial H}=\frac{\lambda V_{DS}}{2zH(H+V_{DS})D}.$$

For $a=H+u_m$, use

$$\frac{du_m}{u_m}=\frac{dH}{H}-2C_\xi(z\,d\xi+\xi\,dz).$$

At fixed $H$, $\xi+\eta=1$ reduces the last bracket to $zC_\eta\,d\xi/D$. Therefore

$$\frac{\partial a}{\partial x_m}=-\frac{2u_mzC_\eta C_\xi}{LD},\qquad
\frac{\partial a}{\partial H}=1+\frac{u_m}{H}+\frac{u_m\xi C_\xi V_{DS}}{H(H+V_{DS})D}.$$

| Derivative | Value |
|---|---|
| $\partial\lambda/\partial x_m$ | −3.82 |
| $\partial\lambda/\partial H$ | 24.0 nm/V |
| $\partial a/\partial x_m$ | −0.167 V/nm |
| $\partial a/\partial H$ | 2.26 |

To first order in independent errors, for $p=\lambda$ or $a$,

$$\sigma_p^2=\left(\frac{\partial p}{\partial x_m}\right)^2\sigma_x^2+\left(\frac{\partial p}{\partial H}\right)^2\sigma_H^2.$$

The position error contributes 0.382 nm to $\sigma_\lambda$ and the potential error 0.120 nm. For $\sigma_a$ the contributions are 0.0167 V and 0.0113 V. The position reading thus dominates both uncertainties.

Both parameters fall when $x_m$ is raised and rise when $H$ is raised, so their errors are positively correlated. The correlation coefficient is

$$\rho=\frac{1}{\sigma_\lambda\sigma_a}\left(\frac{\partial\lambda}{\partial x_m}\frac{\partial a}{\partial x_m}\sigma_x^2+\frac{\partial\lambda}{\partial H}\frac{\partial a}{\partial H}\sigma_H^2\right),$$

which equals 0.96 here.

The factor $1/D$ shows why drain bias is needed. At $V_{DS}=0$ symmetry puts the minimum at $L/2$, so $\xi=\eta$ and $D=0$. Every $z$ then satisfies the ratio equation, and the two readings cannot separate $\lambda$ from $a$.

**Answer.** $\lambda$ = 6.0 ± 0.4 nm and $V_{bi}-\phi_L$ = 0.35 ± 0.02 V, with correlation coefficient 0.96.